# Paramagnetic Shielding with Zero-Field Splitting: the SS Dyadic and 1/T² Shift

**Q.** For a Curie spin I can write the paramagnetic shielding at once. With zero-field splitting the levels are unequally populated and the field mixes them. What do you start from?

**A.** From the spin Hamiltonian of one multiplet of spin $S$, in atomic units ($\hbar=1$, $\mu_B=1/2$, $\mu_0=4\pi\alpha^2$):

$$H=H_0+\mu_B B_k g_{ka}S_a+S_bA_{bl}\,\mu_l/\gamma,\qquad H_0=D_{ab}S_aS_b .$$

Repeated indices are summed, $\boldsymbol\mu=\gamma\mathbf I$ is the nuclear moment, and $g$ and $A$ are real matrices with no symmetry assumed. $D$ is symmetric, because a real antisymmetric part would give $\tfrac12D_{ab}[S_a,S_b]=\tfrac i2D_{ab}\epsilon_{abc}S_c$, which is not Hermitian. The trace of $D$ adds a constant, since $S_aS_a=X\equiv S(S+1)$, so $D$ is taken traceless. Other multiplets, orbital shielding and splitting terms of rank above two are left out.

Electron relaxation is assumed fast on the NMR time scale, so the nucleus feels the thermal mean of the hyperfine field. With $\beta=1/kT$ and $F=-kT\ln\mathrm{Tr}\,e^{-\beta H}$, define

$$\sigma_{kl}=\left.\frac{\partial^2F}{\partial B_k\,\partial\mu_l}\right|_{B=\mu=0}.$$

The nuclear energy is then $-\mu_lB_l+B_k\sigma_{kl}\mu_l$, the induced field is $-\sigma_{kl}B_k$, and for isotropic tumbling without alignment the shift is $\delta=-\tfrac13\mathrm{Tr}\,\sigma$.

**Q.** The Zeeman and hyperfine operators do not commute with $H_0$. How do you differentiate?

**A.** Let $H=H_0+uU+vV$. The operator $W=\partial_ue^{-\beta H}$ obeys $\partial_\beta W=-Ue^{-\beta H}-HW$ with $W=0$ at $\beta=0$, and differentiation confirms the solution

$$\partial_ue^{-\beta H}=-\int_0^\beta e^{-(\beta-\tau)H}\,U\,e^{-\tau H}\,d\tau .$$

Under a trace the two exponentials join, so $\partial_uZ=-\beta\,\mathrm{Tr}[Ue^{-\beta H}]$ and $\partial_vF=\mathrm{Tr}[Ve^{-\beta H}]/Z$. Differentiating numerator and denominator of the latter with respect to $u$ gives, at $u=v=0$,

$$\frac{\partial^2F}{\partial u\,\partial v}=-\frac1Z\int_0^\beta\mathrm{Tr}\big[e^{-(\beta-\tau)H_0}Ue^{-\tau H_0}V\big]d\tau+\beta\langle U\rangle_0\langle V\rangle_0 .$$

The last term vanishes. Time reversal maps $\mathbf S\to-\mathbf S$, leaves $H_0$ unchanged and conjugates traces, so the real number $\langle S_a\rangle_0$ equals its negative. With $U=\mu_Bg_{ka}S_a$ and $V=S_bA_{bl}/\gamma$,

$$\sigma=-\frac{\mu_B\beta}{\gamma}\,g\,\langle SS\rangle\,A,\qquad\langle SS\rangle_{ab}=\frac1{\beta Z}\int_0^\beta\mathrm{Tr}\big[e^{-(\beta-\tau)H_0}S_ae^{-\tau H_0}S_b\big]d\tau .$$

The first index of $\sigma$ belongs to the field and the second to the moment. The program checks this against finite differences of $F$ for random $g$, $A$, $D$ and $S=1/2$ to $5/2$, and asserts that the transposed tensor fails.

**Q.** You treated $\boldsymbol\mu$ as a number. A proton has $I=1/2$.

**A.** Let $H_e$ be the electronic part, field included. It commutes with $\mathbf I$, so to first order in $A$ the same derivative formula gives $\mathrm{Tr}_e\,e^{-\beta H}=Z_e\,(1-\beta\langle S_b\rangle A_{bl}I_l)$. Taking $-kT\ln$ leaves the nuclear operator $\langle S_b\rangle A_{bl}I_l$, which is the classical coupling with $\boldsymbol\mu\to\gamma\mathbf I$. The program tests this partial trace numerically.

**Q.** An imaginary-time integral is not yet a sum over levels.

**A.** Insert eigenstates $|n\rangle$ of $H_0$. The integral becomes $e^{-\beta E_n}\int_0^\beta e^{\tau(E_n-E_m)}d\tau$, and

$$\langle SS\rangle_{ab}=\frac1Z\sum_{nm}Q_{nm}\langle n|S_a|m\rangle\langle m|S_b|n\rangle,$$

$$Q_{nm}=e^{-\beta E_n}\ \ (E_n=E_m),\qquad Q_{nm}=\frac{e^{-\beta E_n}-e^{-\beta E_m}}{\beta(E_m-E_n)}\ \ (E_n\ne E_m).$$

This is the Kurland–McGarvey shielding in dyadic form. The degenerate pairs are Curie terms, from populations shifted by the field. The others are Van Vleck terms, from states mixed by the field; their explicit $1/\beta$ cancels the prefactor $\beta$ in $\sigma$ and leaves a population difference over a gap. This is independent of temperature when the lower level is the ground level and every excited level, not only the partner, lies far above $kT$, because the population is $e^{-\beta E_n}/Z$ and a third level near the ground level changes $Z$. When the gap is small against $kT$ the difference is itself proportional to $\beta(E_m-E_n)$, so these pairs then contribute to the $1/T$ term like the degenerate ones. The second form tends to the first as $E_m\to E_n$. Since $Q_{nm}=Q_{mn}$, exchanging the labels $n$ and $m$ shows that both $\langle SS\rangle_{ba}$ and $\langle SS\rangle_{ab}^*$ equal $\langle SS\rangle_{ab}$: the dyadic is symmetric and real.

**Q.** Where does a power of temperature come from?

**A.** From expanding in $\beta H_0$. Write $\overline O=\mathrm{Tr}\,O/(2S+1)$. This average is invariant under rotations, so $\overline{S_aS_b}=(X/3)\delta_{ab}$, and $\overline{H_0}=0$ for traceless $D$. The means over $\tau\in[0,\beta]$ of $\tau$ and of $\beta-\tau$ are $\beta/2$; those of $\tau^2/2$, $(\beta-\tau)^2/2$ and $\tau(\beta-\tau)$ are each $\beta^2/6$. Also $Z/(2S+1)=1+\tfrac12\beta^2\overline{H_0^2}+\dots$. Cyclic reordering turns $S_aH_0^pS_b$ into $H_0^pS_bS_a$, so

$$\langle SS\rangle_{ab}=\frac X3\delta_{ab}-\frac\beta2\overline{H_0\{S_a,S_b\}}+\frac{\beta^2}6\Big[\overline{H_0^2\{S_a,S_b\}}+\overline{H_0S_aH_0S_b}-X\,\overline{H_0^2}\,\delta_{ab}\Big]+O(\beta^3),$$

where the last term in the bracket comes from dividing by $Z$.

For axial splitting, $D_{ab}=D\,\mathrm{diag}(-\tfrac13,-\tfrac13,\tfrac23)$ and $H_0=D(S_z^2-X/3)$, with eigenvalues $Dh$, $h=m^2-X/3$. The power sums follow by telescoping. For odd $p$, the sum of $(m+\tfrac12)^p-(m-\tfrac12)^p$ over $m=-S,\dots,S$ is $2L^p$ with $L=S+\tfrac12$, so its mean is $L^{p-1}$, and $L^2=X+\tfrac14$. For $p=3,5,7$,

$$3\overline{m^2}+\tfrac14=L^2,\quad5\overline{m^4}+\tfrac52\overline{m^2}+\tfrac1{16}=L^4,\quad7\overline{m^6}+\tfrac{35}4\overline{m^4}+\tfrac{21}{16}\overline{m^2}+\tfrac1{64}=L^6 .$$

The first gives $\overline{m^2}=X/3$. The second gives $5\overline{m^4}=X^2+\tfrac X2-\tfrac{5X}6=X^2-\tfrac X3$. The third gives $7\overline{m^6}=X^3+\tfrac34X^2+\tfrac3{16}X-\tfrac7{12}(3X^2-X)-\tfrac7{16}X=X^3-X^2+\tfrac X3$. With $P\equiv X(4X-3)=S(S+1)(2S-1)(2S+3)$,

$$m_2=\overline{h^2}=\frac{3X^2-X}{15}-\frac{X^2}9=\frac{4X^2-3X}{45}=\frac P{45},$$

$$m_3=\overline{h^3}=\overline{m^6}-X\overline{m^4}+\frac{2X^3}{27}=\frac{16X^3-72X^2+45X}{945}=\frac{P(4X-15)}{945}.$$

At first order the $zz$ element of $\tfrac12\overline{H_0\{S_a,S_b\}}$ is $D\overline{hm^2}=Dm_2$, because $m^2=h+X/3$ and $\overline h=0$. The three diagonal elements sum to $X\overline{H_0}=0$, and $xx=yy$ by axial symmetry, so each of these is $-Dm_2/2$. Off-diagonal elements change sign under a rotation by $\pi$ about $z$ or $x$, which leaves $H_0$ fixed, so they vanish. The tensor is therefore $\tfrac32m_2D_{ab}=(P/30)D_{ab}$.

**Q.** That is axial. You started with a general $D$.

**A.** In its principal axes a traceless $D=\mathrm{diag}(a,b,c)$ is the sum of an axial tensor about $z$ of strength $c-b$ and one about $x$ of strength $a-b$: the $yy$ element of the sum is $-(a+c-2b)/3=b$, and the differences from it are $c-b$ and $a-b$. The first-order term is linear in $D$ and rotates as a tensor, so for any traceless $D$

$$\langle SS\rangle=\frac X3\mathbb 1-\frac{\beta P}{30}D+O(\beta^2),$$

$$\delta=\frac{\mu_B}{3\gamma}\Big[\frac{\beta X}3\mathrm{Tr}(gA)-\frac{\beta^2P}{30}\mathrm{Tr}(gDA)\Big]+O(\beta^3).$$

**Q.** So the claim is that axial $D$ makes the dipolar shift go as $1/T^2$. I doubt it holds without conditions.

**A.** It is the leading term of the expansion in $\beta D$, so it needs $|D|\ll kT$, more stringently for large $S$ because the first correction, derived below, is $\tfrac2{21}(X-2)D/kT$, and three further conditions. Write $A=A_{\rm iso}\mathbb 1+A_{\rm dip}+A_{\rm anti}$, with $A_{\rm dip}$ symmetric and traceless, and take $g$ isotropic. Then $\mathrm{Tr}(gA)=3gA_{\rm iso}$. Also $\mathrm{Tr}(DA)=\mathrm{Tr}(DA_{\rm dip})$, since $D$ is traceless and the product of a symmetric and an antisymmetric matrix has no trace. The $1/T$ term is then pure contact and the $1/T^2$ term pure dipolar. The conditions are these.

First, an isotropic $g$, which removes the $1/T$ dipolar term for any position of the nucleus; the $1/T^2$ term then leads wherever $\mathrm{Tr}(DA_{\rm dip})\ne0$. Where this trace is zero and $D$ is axial, the dipolar shift vanishes at every order, because the traceless part of $\langle SS\rangle$ is then proportional to $D$. For anisotropic $g$, $\mathrm{Tr}(gA_{\rm dip})$ need not vanish and then supplies a $1/T$ dipolar term, $A_{\rm iso}\mathrm{Tr}(gD)$ supplies a $1/T^2$ contact term, and $\mathrm{Tr}(gDA_{\rm anti})$ can also be non-zero. Second, $S\ge1$: for $S=1/2$, $\{S_a,S_b\}=\tfrac12\delta_{ab}$ makes $H_0=\tfrac14\mathrm{Tr}D=0$. Third, the statement concerns the isotropic shift. The tensor $\sigma$ keeps the traceless $1/T$ term $-\mu_B\beta gX(A_{\rm dip}+A_{\rm anti})/3\gamma$, which tumbling averages away.

**Q.** Make it concrete for a nucleus at a distance from the spin.

**A.** The Zeeman term is $-\mathbf m\cdot\mathbf B$ with $\mathbf m=-\mu_Bg\mathbf S$. If the spin density is compact compared with the distance $r$, the field at the nucleus is $\alpha^2\mathcal T\mathbf m/r^3$, with $\mathcal T=3\hat{\mathbf r}\hat{\mathbf r}^T-\mathbb 1$ and $\mu_0/4\pi=\alpha^2$. The energy $-\boldsymbol\mu\cdot\alpha^2\mathcal T\mathbf m/r^3=+\alpha^2\mu_B\,\mathbf S\cdot g^T\mathcal T\boldsymbol\mu/r^3$ identifies $A/\gamma=\alpha^2\mu_Bg^T\mathcal T/r^3$. Then

$$\sigma=-\frac{\chi\mathcal T}{4\pi r^3},\qquad\chi=4\pi\alpha^2\mu_B^2\beta\,g\langle SS\rangle g^T,$$

and $\gamma$ has cancelled. For anisotropic $g$ this $A$ is not the traceless $A_{\rm dip}$ of the previous answer, since $\mathrm{Tr}(g^T\mathcal T)$ need not vanish. On the axis with $g=\mathrm{diag}(2,2,2.1)$ its isotropic part supplies the fraction $\tfrac13\mathrm{Tr}g\,\mathrm{Tr}(g^T\mathcal T)/\mathrm{Tr}(gg^T\mathcal T)=2.033\cdot0.2/0.82\approx\tfrac12$ of the $1/T$ term. From here on, dipolar means the whole shift from this $A$, and contact and $A_{\rm iso}$ refer to a separate isotropic coupling added to it. For $\chi=\chi_\perp\mathbb 1+\Delta\chi\,\hat{\mathbf z}\hat{\mathbf z}^T$, $\mathrm{Tr}\,\mathcal T=0$ and $\mathcal T_{zz}=3\cos^2\theta-1$, with $\theta$ the angle between $\mathbf r$ and the axis, so

$$\delta_{\rm dip}=\frac{\Delta\chi\,(3\cos^2\theta-1)}{12\pi r^3}.$$

Let $x=\beta D$. The first-order dyadic has $zz=X/3-xP/45$ and $xx=X/3+xP/90$. For $g$ coaxial with $D$, $\Delta\chi\propto g_\parallel^2\,zz-g_\perp^2\,xx$:

$$\Delta\chi=4\pi\alpha^2\mu_B^2\beta\Big[\frac X3(g_\parallel^2-g_\perp^2)-\frac{Px}{90}(2g_\parallel^2+g_\perp^2)\Big]+O(\beta^3).$$

For $g_\parallel=g_\perp=g$ the bracket is $-Pxg^2/30$, and $4\pi/(30\cdot12\pi)=1/90$:

$$\delta_{\rm dip}=-\frac{\alpha^2\mu_B^2g^2\,S(S+1)(2S-1)(2S+3)\,D\,(3\cos^2\theta-1)}{90\,r^3\,(kT)^2}+O(T^{-3}).$$

One factor $1/kT$ is the Curie polarisation by the field. The other is the population bias $D/kT$ that makes this polarisation anisotropic. Positive $D$ depopulates large $|m|$, lowers $\chi_\parallel$ and shifts a nucleus on the axis to negative $\delta$.

**Q.** A leading term is useful once its correction is known.

**A.** The second-order bracket needs $\sum_aS_aH_0S_a$. Use $S_x O S_x+S_yOS_y=\tfrac12(S_+OS_-+S_-OS_+)$, the squared ladder elements $X-m^2\mp m$ for $m\to m\pm1$, and $h(m\pm1)=h+1\pm2m$. On $|m\rangle$, for $O=S_z^2-X/3$,

$$m^2h+\tfrac12\big[(X-m^2+m)(h+1-2m)+(X-m^2-m)(h+1+2m)\big]$$
$$=m^2h+(X-m^2)(h+1)-2m^2=Xh+X-3m^2=(X-3)h .$$

Linearity and rotation extend $\sum_aS_aH_0S_a=(X-3)H_0$ to any traceless $D$. The trace of the bracket is $[2X+(X-3)-3X]\overline{H_0^2}=-3\overline{H_0^2}$. Contracting the first-order tensor with $D$ gives $\overline{H_0^2}=(P/30)\mathrm{Tr}D^2$. Hence

$$\mathrm{Tr}\langle SS\rangle=X-\frac{\beta^2P}{60}\mathrm{Tr}D^2+O(\beta^3).$$

For axial $D$, $\mathrm{Tr}D^2=\tfrac23D^2$ and the trace is $X-x^2P/90$. With isotropic $g$ the contact shift $\mu_Bg\beta A_{\rm iso}\mathrm{Tr}\langle SS\rangle/3\gamma$ is lowered relative to its Curie value by the fraction $x^2(4X-3)/90$, a $1/T^3$ term.

For the anisotropy, $S_z$ commutes with $H_0$, so the $zz$ bracket is $D^2(3\overline{h^2m^2}-Xm_2)=3D^2m_3$ and the second-order $zz$ term is $x^2m_3/2$. Axial symmetry gives $zz-xx=\tfrac32(zz-\tfrac13\mathrm{Tr})$, whose second-order part is

$$\tfrac32x^2P\Big[\frac{4X-15}{1890}+\frac7{1890}\Big]=\frac{x^2P(X-2)}{315},$$

using $P/270=7P/1890$. Dividing by the first-order part $-xP/30$, the $1/T^2$ formula acquires the factor $1-\tfrac2{21}(X-2)x+O(x^2)$. The linear correction vanishes for $S=1$ and equals $-x/6$ for $S=3/2$.

**Q.** Why not use the ordinary thermal average $\langle S_aS_b\rangle_0$? It looks like the same dyadic.

**A.** It sets $Q_{nm}=e^{-\beta E_n}$ for every pair. Its antisymmetric part, $\tfrac i2\epsilon_{abc}\langle S_c\rangle_0$, is zero, and its symmetric part expands as $(X/3)\delta_{ab}-\tfrac\beta2\overline{H_0\{S_a,S_b\}}$, so the $1/T^2$ shift comes out right. Its trace, however, is $X$ at any temperature, so for $S\ge1$ it is wrong at order $\beta^2$.

Closed forms show the size of the fault. For $S=3/2$ the levels are $+D$ ($m=\pm\tfrac32$) and $-D$ ($m=\pm\tfrac12$), and $Z=4\cosh x$. With $t=\tanh x$, $zz=(\tfrac92e^{-x}+\tfrac12e^x)/Z=\tfrac54-t$. For $xx$, $|\langle m+1|S_x|m\rangle|^2=(X-m^2-m)/4$. The two ordered pairs within $\pm\tfrac12$ have squared element $1$ and $Q=e^x$. The four ordered pairs joining $|m|=\tfrac12$ and $\tfrac32$ have $\tfrac34$ and $Q=\sinh x/x$. Thus

$$xx=\frac{1+t}2+\frac{3t}{4x},\qquad zz-xx=\frac34-\frac{3t}2-\frac{3t}{4x}=-\frac{3x}2\Big(1-\frac x6-\frac{x^2}3+\dots\Big),$$

from $t=x-x^3/3+\dots$. The plain average has the same $zz$ and trace $X$, so its anisotropy is $\tfrac32(zz-\tfrac54)=-\tfrac32t$, without the $x/6$ term. The series converges for $|x|<\pi/2$, where $\cosh x$ first vanishes in the complex plane. For $x\gg1$ the anisotropy tends to $-\tfrac34$, and the shift returns to $1/T$, the Curie law of the lowest Kramers doublet.

For $S=1$, measure energies from $m=0$: $Z=1+2e^{-x}$, with four ordered pairs of squared element $\tfrac12$ and $Q=(1-e^{-x})/x$, so $xx=2(1-e^{-x})/[x(1+2e^{-x})]\to2/x$. Then $\beta\cdot xx\to2/D$, a temperature-independent Van Vleck response. The plain average gives $(X-zz)/2\to1$ and a susceptibility that diverges as $1/T$. At $x=20$ the dyadic and a diagonalisation in a weak field both give $0.100000$, against $1.000000$.

**Q.** Show me numbers.

**A.** Take round model parameters: $S=3/2$ ($X=3.75$, $P=45$), $D=5\times10^{-5}\,E_h$ ($10.974$ cm$^{-1}$), and a proton on the axis at $r=8$ bohr, with $A_{\rm iso}=10^{-10}\,E_h$ ($0.658$ MHz), $\gamma=1.521032\times10^{-3}$, $g=2$ and $T=300$ K. The digits kept serve to compare approximations within the model. Here $\beta=1052.58\,E_h^{-1}$ and $x=0.05263$. The dyadic has $zz=1.197419$, $xx=1.275599$ and anisotropy $-0.078179$. The series gives $-0.078944+0.000692$, and the remaining $0.000073$ is the term $x^3/2$. Then

$$\Delta\chi=4\pi(5.325135\times10^{-5})(0.25)(1052.58)(4)(-0.078179)\approx-0.05507\ \text{bohr}^3,$$

or $-8.16\times10^{-33}$ m$^3$. The geometric factor is $2/(12\pi\cdot8^3)=1.03616\times10^{-4}$ bohr$^{-3}$, so $\delta_{\rm dip}=-5.706$ ppm on the axis and $+2.853$ ppm at $\theta=90^\circ$. The induced dipole field from diagonalisation in a weak field also gives $-5.706$ ppm. The Curie contact term is $0.5\cdot2\cdot1052.58\cdot10^{-10}\cdot3.75/(3\cdot1.521032\times10^{-3})=86.502$ ppm. With the trace $3.748617$ in place of $3.75$ it becomes $86.470$ ppm, a relative change of $-3.689\times10^{-4}$ against $-x^2\cdot12/90=-3.693\times10^{-4}$. The total shift is $80.76$ ppm. The dipolar shift in ppm varies as follows.

| $T$/K | dyadic | $1/T^2$ | with $1/T^3$ | plain |
|---|---|---|---|---|
| 100 | −50.077 | −51.854 | −50.490 | −51.428 |
| 200 | −12.767 | −12.964 | −12.793 | −12.937 |
| 300 | −5.706 | −5.762 | −5.711 | −5.756 |
| 400 | −3.218 | −3.241 | −3.220 | −3.239 |

Relative to the dyadic value, the $1/T^2$ term is too large in magnitude by 1.0% at 300 K and 3.5% at 100 K. Since $\delta_{\rm dip}\propto x^2(1-x/6-x^2/3)$, the local exponent is $d\ln|\delta_{\rm dip}|/d\ln T=-2+x/6+(\tfrac23+\tfrac1{36})x^2=-2+0.0088+0.0019$. Diagonalisation gives $-1.9893$ near 300 K and $-2.0000$ between $3\times10^5$ and $6\times10^5$ K, a range chosen to isolate the limit.

**Q.** A spectrometer field is not infinitesimal.

**A.** At $B=5\times10^{-5}$ a.u. ($11.75$ T), $y=g\mu_BB/kT=0.05263$. It equals $x$ because $g\mu_BB=D$ for these inputs, so the Zeeman energy is not small against $D$. Diagonalisation with uniform orientational weights gives $86.403$ and $-5.697$ ppm, changes of $-0.08\%$ and $-0.16\%$ relative to linear response. The contact change follows from saturation at $D=0$: expanding $\overline{me^{-ym}}/\overline{e^{-ym}}$ gives $-y\overline{m^2}-y^3\big(\overline{m^4}/6-\overline{m^2}^2/2\big)$. The second bracket is $(3X^2-X-5X^2)/90$, so the relative change is $-(2X+1)y^2/30=-7.8\times10^{-4}$. The dipolar change is not derived here; the program asserts that both lie below $2y^2$. Uniform weights leave out the alignment of the molecule by the field, which enters the dipolar shift at the same order. The weight $\exp(\tfrac12y^2\,\hat{\mathbf e}\cdot\langle SS\rangle\hat{\mathbf e})$ of a field direction $\hat{\mathbf e}$ gives the orientational mean $\delta_{ij}/3+y^2N_{ij}/15$ for $\hat e_i\hat e_j$, with $N$ the traceless part of $\langle SS\rangle$. Acting on the traceless $1/T$ tensor $(X/3)\mathcal T$, this adds $(X/3)(y^2/15)\mathrm{Tr}(N\mathcal T)$ to $\tfrac13\mathrm{Tr}(N\mathcal T)$, a relative change $+Xy^2/15\approx+0.07\%$, so the net dipolar change within the model is about $-0.09\%$. In this case the small parameter is $g\mu_BB/kT$.

**Q.** How much $g$ anisotropy spoils the $1/T^2$ law?

**A.** Take $g_\parallel=2.1$ and $g_\perp=2.0$, chosen independently of $D$. At 300 K the $1/T$ term is $+9.351$ ppm and the $1/T^2$ term $-6.155$ ppm. The full value is $+3.252$ ppm, opposite in sign to the isotropic case and $0.056$ ppm above the sum. For $S=3/2$, $zz$ has no $x^2$ term ($m_3=0$) and $g_\perp$ is unchanged, so the $1/T^3$ term is that of the isotropic case, $5.762-5.711=0.051$ ppm; the rest is of higher order. The high-temperature exponent is now $-0.9995$. The two terms of $\Delta\chi$ cancel at

$$kT^*=\frac{(4X-3)D(2g_\parallel^2+g_\perp^2)}{30(g_\parallel^2-g_\perp^2)}=\frac{12(5\times10^{-5})(12.82)}{30(0.41)}\,E_h,$$

which is $197.5$ K. The full zero lies at $194.5$ K; the positive $1/T^3$ term acts to lower it, and the estimate is 1.5% high relative to the full value. Near such a zero no single power of $T$ describes the shift. In a real ion $g$ and $D$ are often not independent. When both come from second-order spin-orbit mixing $\lambda\mathbf L\cdot\mathbf S$ with excited states of the same spin, $g_\parallel-g_\perp=2D/\lambda$, and for small anisotropy about a mean $g$ the formula above becomes $kT^*\approx(4X-3)g\lambda/40$, independent of $D$. For $\lambda<0$ the two terms then have the same sign and there is no zero, and for $S=3/2$, $g\approx2$, $|\lambda|\approx170$ cm$^{-1}$ the $1/T$ term at 300 K is about twice the $1/T^2$ term. The isotropic case with $D\approx11$ cm$^{-1}$ is a model that isolates the $1/T^2$ term; it describes a real system only where $D$ arises without a comparable $g$ anisotropy.

The contact part changes too. With $\mathrm{Tr}(gD)=\tfrac23D(g_\parallel-g_\perp)$ and $\tfrac13\cdot\tfrac1{30}\cdot\tfrac23=\tfrac1{135}$, the cross term is $-\mu_B\beta^2A_{\rm iso}PD(g_\parallel-g_\perp)/135\gamma=-0.0607$ ppm. Adding it to the $1/T$ term, $87.9441$ ppm, gives $87.8834$ ppm. The full value $87.8515$ ppm is lower by $0.0319$ ppm, which is the $1/T^3$ lowering $86.5024-86.4705$ of the isotropic case, for the same reason as in the dipolar part. A $1/T^2$ coefficient fitted to a total shift therefore contains a contact contribution when $\mathrm{Tr}(gD)$ and $A_{\rm iso}$ are both non-zero.

## Numbers as computed

```
S = 1.5, X = 3.75, X(4X-3) = 45.00 (dimensionless)
D = 5.0e-05 Eh = 10.974 cm^-1
A_iso = 1.0e-10 Eh = 0.6580 MHz
r = 8.0 bohr = 4.233 angstrom, theta = 0
alpha^2 = 5.325135e-05, gamma_p = 1.521032e-03 a.u.
T = 300.0 K, kT = 9.50043e-04 Eh, beta = 1052.58 1/Eh, x = 0.05263
geometric factor (3cos^2-1)/(12 pi r^3) = 1.03616e-04 bohr^-3
case a: g = 2.0
SS_zz = 1.197419, SS_xx = 1.275599, trace = 3.748617
plain average: zz = 1.197419, xx = 1.276290
SS_zz-SS_xx = -0.078179; order x -0.078944; order x^2 0.000692
Delta chi = -5.50666e-02 bohr^3 = -8.1600e-33 m^3
dipolar shift, theta=0: dyadic -5.7058 ppm, diagonalisation -5.7058 ppm
dipolar shift, theta=90 deg: 2.8529 ppm
contact shift 86.4705 ppm, Curie term 86.5024 ppm
contact relative ZFS correction -3.6890e-04, formula -3.6931e-04
total shift 80.7647 ppm
T/K, x, dipolar shift/ppm: dyadic, 1/T^2, with 1/T^3, plain average
100 0.15789 -50.0768 -51.8545 -50.4899 -51.4278
200 0.07894 -12.7666 -12.9636 -12.7931 -12.9368
300 0.05263 -5.7058 -5.7616 -5.7111 -5.7563
400 0.03947 -3.2179 -3.2409 -3.2196 -3.2392
exponent dln|delta_dip|/dlnT: -1.9893 near 300 K, -2.0000 for 3e5-6e5 K
B = 5.0e-05 a.u. = 11.75 T, g muB B/kT = 0.05263
at this B: contact 86.4027 ppm, dipolar -5.6967 ppm
case b: g_par = 2.1, g_perp = 2.0
dipolar: 1/T term 9.3510 ppm, 1/T^2 term -6.1553 ppm, full 3.2519 ppm
contact: 1/T term 87.9441 ppm, 1/T^2 cross term -0.0607 ppm, full 87.8515 ppm
dipolar sign change: estimate 197.5 K, full 194.5 K
exponent dln|delta_dip|/dlnT for 3e5-6e5 K: -0.9995
S = 1, x = 20.0: SS_xx = 0.100000, from field 0.100000, plain 1.000000
```
